# Does the dipole of one unit cell define bulk polarization?: a program that tests the result

```python
"""
Result under test: the dipole per volume of one unit cell,
    p(x0) = (1/a) * integral from x0 to x0+a of x*rho(x) dx,
drifts with the cell boundary x0 as dp/dx0 = rho(x0), averages to zero over x0,
and under a slow ion shift changes by (bulk polarization change) minus
(charge per area that crosses the plane x0). It is not a bulk property.

Symbols: a period, A cross-section per cell, rho planar-averaged charge density,
u displacement of ion B, P bulk polarization from ions and Wannier centres.
Model: two Gaussian wells per cell (ions A and B, charge +e each), two electrons
per cell in the lowest band. Lengths in nm, energies in eV, P in uC/cm2.
"""
import numpy as np
from scipy import constants as sc

KINETIC = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/2m in eV nm^2
AREA = 0.16                                            # nm^2
E_OVER_A = sc.e * 1e6 / (AREA * 1e-14)                 # e/A in uC/cm2
PERIOD = 0.4                                           # nm
SPACING = 0.2                                          # A-B distance at u = 0, nm
DEPTH_A, DEPTH_B = 20.0, 10.0                          # eV
WELL_WIDTH, ION_WIDTH = 0.05, 0.03                     # Gaussian widths, nm
SHIFT = 0.02                                           # final displacement u, nm
THERMAL_RMS = 0.01                                     # assumed displacement of whole B sublattice, nm
TEMPERATURE = 300.0                                    # K


class Crystal:
    """Plane-wave solution of the periodic two-well model."""

    def __init__(self, period, cutoff, nk):
        self.a, self.cut = period, cutoff
        m = np.arange(-cutoff, cutoff + 1)
        self.G = 2 * np.pi * m / period
        self.G2 = 2 * np.pi * np.arange(-2 * cutoff, 2 * cutoff + 1) / period
        self.k = 2 * np.pi / period * (np.arange(nk) / nk - 0.5)
        self.index = m[:, None] - m[None, :] + 2 * cutoff

    def well(self, depth, position):
        size = depth * WELL_WIDTH * np.sqrt(2 * np.pi) / self.a
        return -size * np.exp(-(self.G2 * WELL_WIDTH)**2 / 2
                              - 1j * self.G2 * position)

    def states(self, u, extra=0.0):
        v = self.well(DEPTH_A, 0.0) + self.well(DEPTH_B, SPACING + u) + extra
        kinetic = KINETIC * (self.k[:, None] + self.G[None, :])**2
        h = v[self.index][None, :, :] + kinetic[:, :, None] * np.eye(len(self.G))
        return np.linalg.eigh(h)

    def gap(self, u):
        energy, _ = self.states(u)
        return energy[:, 1].min() - energy[:, 0].max()

    def centre(self, u, extra=0.0):
        """Wannier centre of the lowest band from the discrete Berry phase."""
        c = self.states(u, extra)[1][:, :, 0]
        following = np.roll(c, -1, axis=0)
        following[-1] = np.roll(c[0], -1)
        links = np.sum(c.conj() * following, axis=1)
        return -self.a / (2 * np.pi) * np.angle(np.prod(links / abs(links)))

    def polarization(self, u, extra=0.0):
        return E_OVER_A * (SPACING + u - 2 * self.centre(u, extra)) / self.a

    def electron_fourier(self, u, extra=0.0):
        """Fourier coefficients of the electron number per length."""
        c = self.states(u, extra)[1][:, :, 0]
        dm = np.einsum('ki,kj->ij', c, c.conj()) / len(self.k)
        orders = range(-2 * self.cut, 2 * self.cut + 1)
        return 2 / self.a * np.array([np.trace(dm, offset=-q) for q in orders])

    def charge_fourier(self, u):
        ions = np.exp(-(self.G2 * ION_WIDTH)**2 / 2) / self.a
        ions = ions * (1 + np.exp(-1j * self.G2 * (SPACING + u)))
        return E_OVER_A * (ions - self.electron_fourier(u))

    def series(self, coefficients, x):
        x = np.atleast_1d(x)
        return (np.exp(1j * np.outer(x, self.G2)) @ coefficients).real

    def cell_dipole(self, rho_g, x0):
        """Direct quadrature of the definition of p(x0)."""
        t, w = np.polynomial.legendre.leggauss(200)
        x = x0 + self.a * (t + 1) / 2
        return np.sum(w * x * self.series(rho_g, x)) / 2

    def current(self, u, x):
        """Adiabatic charge current density at x per unit ion velocity."""
        energy, vec = self.states(u)
        c0 = vec[:, :, 0]
        dh = (-1j * self.G2 * self.well(DEPTH_B, SPACING + u))[self.index]
        element = np.einsum('kin,ki->kn', vec.conj(), c0 @ dh.T)
        weight = np.zeros_like(element)
        weight[:, 1:] = element[:, 1:] / (energy[:, 1:] - energy[:, :1])**2
        chi = np.einsum('kin,kn->ki', vec, weight)
        wave = np.exp(1j * np.outer(self.G, x))
        slope = 1j * (self.k[:, None] + self.G[None, :])
        psi, dpsi = c0 @ wave, (slope * c0) @ wave
        resp, dresp = chi @ wave, (slope * chi) @ wave
        flux = np.mean((resp.conj() * dpsi - psi.conj() * dresp).real, axis=0)
        electrons = 2 * KINETIC * 2 / self.a * flux
        images = SPACING + u + self.a * np.arange(-6, 7)
        z = (x[:, None] - images[None, :]) / ION_WIDTH
        ion = np.exp(-z**2 / 2).sum(axis=1) / (ION_WIDTH * np.sqrt(2 * np.pi))
        return E_OVER_A * (ion - electrons)


def chain_dipole(cells, u):
    """Dipole (units e nm) of a finite neutral chain, sinc-grid solution."""
    h = 0.02
    x = np.arange(-0.6, cells * PERIOD + 0.6, h)
    site_a = PERIOD * np.arange(cells)
    site_b = site_a + SPACING + u
    v = np.zeros_like(x)
    for depth, sites in ((DEPTH_A, site_a), (DEPTH_B, site_b)):
        z = (x[:, None] - sites[None, :]) / WELL_WIDTH
        v -= depth * np.exp(-z**2 / 2).sum(axis=1)
    d = np.arange(len(x))[:, None] - np.arange(len(x))[None, :]
    safe = np.where(d == 0, 1, d)
    sign = 1 - 2 * (abs(d) % 2)
    t = np.where(d == 0, np.pi**2 / 3, 2.0 * sign / safe**2) * KINETIC / h**2
    vec = np.linalg.eigh(t + np.diag(v))[1][:, :cells]
    return site_a.sum() + site_b.sum() - 2 * np.sum(vec**2 * x[:, None])


bulk = Crystal(PERIOD, 12, 200)
grid = PERIOD * np.arange(64) / 64
rho_start, rho_end = bulk.charge_fourier(0.0), bulk.charge_fourier(SHIFT)
p_start = np.array([bulk.cell_dipole(rho_start, x) for x in grid])
p_end = np.array([bulk.cell_dipole(rho_end, x) for x in grid])
change = p_end - p_start

# Drift with the boundary, zero average, and equality with the local field.
step = 1e-4
drift = np.array([(bulk.cell_dipole(rho_end, x + step)
                   - bulk.cell_dipole(rho_end, x - step)) / (2 * step)
                  for x in grid])
density = bulk.series(rho_end, grid)
assert np.max(abs(drift - density)) < 1e-4 * np.max(abs(density))
assert abs(p_start.mean()) < 1e-6 and abs(p_end.mean()) < 1e-6
field_g = np.zeros_like(rho_end)
nonzero = bulk.G2 != 0
field_g[nonzero] = rho_end[nonzero] / (1j * bulk.G2[nonzero])
assert np.max(abs(bulk.series(field_g, grid) - p_end)) < 1e-6
assert change.min() < 0 < change.max()

# Bulk change: Wannier centres against integrated current and finite chains.
P0, P1 = bulk.polarization(0.0), bulk.polarization(SHIFT)
delta_P = P1 - P0
nodes, weights = np.polynomial.legendre.leggauss(6)
crossed = sum(w * SHIFT / 2 * bulk.current(SHIFT * (t + 1) / 2, grid)
              for t, w in zip(nodes, weights))
delta_current = crossed.mean()
assert abs(delta_current - delta_P) < 5e-3
assert np.max(abs(change - (delta_P - crossed))) < 5e-3
chain = [E_OVER_A * (chain_dipole(22, u) - chain_dipole(14, u)) / (8 * PERIOD)
         for u in (0.0, SHIFT)]
for finite, periodic in zip(chain, (P0, P1)):
    offset = (finite - periodic) / E_OVER_A
    assert abs(offset - round(offset)) < 2e-4
assert abs(chain[1] - chain[0] - delta_P) < 0.02

# Closed cycle: ion B moves by one full period and the density returns.
small = Crystal(PERIOD, 12, 60)
path = np.linspace(0, PERIOD, 41)
centres = np.unwrap([small.centre(u) for u in path], period=PERIOD)
cycle_P = E_OVER_A * (PERIOD - 2 * (centres[-1] - centres[0])) / PERIOD
cycle_current = PERIOD * np.mean([small.current(u, grid).mean()
                                  for u in path[:-1]])
cycle_gap = min(small.gap(u) for u in path)
rho_cycle = small.charge_fourier(PERIOD) - small.charge_fourier(0.0)
cycle_dipole = max(abs(small.cell_dipole(rho_cycle, x)) for x in grid[::8])
assert cycle_gap > 0.5
assert abs(cycle_current - cycle_P) < 0.02
assert abs(cycle_P) > 0.5 * E_OVER_A and cycle_dipole < 1e-6

# Molecular limit: the boundary lies in empty space between neutral units.
gas = Crystal(1.2, 36, 100)
gas_P = gas.polarization(SHIFT) - gas.polarization(0.0)
gas_rho = gas.charge_fourier(SHIFT) - gas.charge_fourier(0.0)
gas_dipole = gas.cell_dipole(gas_rho, 0.7)
assert abs(gas_dipole - gas_P) < 5e-3
assert abs(gas.cell_dipole(gas_rho, 0.75) - gas_dipole) < 1e-3

# Rough trials of neglected effects. The Hartree trial keeps its reference
# density fixed in space while the wells move, so its result depends on which
# ion is moved and is not a bulk change. The displacement trial moves the whole
# B sublattice in unison and averages two points; it does not model independent
# thermal motion of the ions.
n_start = bulk.electron_fourier(0.0)
kernel = np.zeros(len(bulk.G2))
kernel[nonzero] = sc.e / sc.epsilon_0 * 1e9 / (AREA * bulk.G2[nonzero]**2)
hartree = np.zeros_like(n_start)
residual = np.inf
for _ in range(60):
    new = kernel * (bulk.electron_fourier(SHIFT, hartree) - n_start)
    residual = np.max(abs(new - hartree))
    hartree = hartree + 0.5 * (new - hartree)
    if residual < 1e-7:
        break
assert residual < 1e-7
delta_hartree = bulk.polarization(SHIFT, hartree) - P0
thermal_P = (bulk.polarization(SHIFT + THERMAL_RMS)
             + bulk.polarization(SHIFT - THERMAL_RMS)) / 2 - P1
gap_start, gap_end = bulk.gap(0.0), bulk.gap(SHIFT)
kT = sc.k * TEMPERATURE / sc.e
depolarizing = abs(delta_P) * 1e-2 / sc.epsilon_0 / 1e8
interband = gap_end / PERIOD * 10

print(f"period a = {PERIOD:.2f} nm, area A = {AREA:.2f} nm2")
print(f"A-B distance at u=0 = {SPACING:.2f} nm, final u = {SHIFT:.3f} nm")
print(f"well depths A, B = {DEPTH_A:.0f}, {DEPTH_B:.0f} eV")
print(f"well width = {WELL_WIDTH:.2f} nm, ion width = {ION_WIDTH:.2f} nm")
print(f"quantum e/A = {E_OVER_A:.2f} uC/cm2")
print(f"gap at u=0 = {gap_start:.3f} eV, at final u = {gap_end:.3f} eV")
print("x0 (nm) | p(u=0) | p(final u) | change | crossed  (uC/cm2)")
for i in range(0, 64, 8):
    print(f"{grid[i]:.2f} | {p_start[i]:.2f} | {p_end[i]:.2f} | "
          f"{change[i]:.2f} | {crossed[i]:.2f}")
print(f"range of p over sampled x0, u=0: {p_start.min():.2f} to "
      f"{p_start.max():.2f} uC/cm2")
print(f"range of change over sampled x0: {change.min():.2f} to "
      f"{change.max():.2f} uC/cm2")
print(f"largest |average of p over x0| = "
      f"{max(abs(p_start.mean()), abs(p_end.mean())):.1e} uC/cm2")
print(f"at x0 = {grid[8]:.2f} nm, final u: slope dp/dx0 = {drift[8]:.2f}, "
      f"rho = {density[8]:.2f} uC/cm2/nm")
print(f"Wannier centre: u=0 {abs(bulk.centre(0.0)):.5f} nm (magnitude), "
      f"final u {bulk.centre(SHIFT):.5f} nm")
print(f"P at u=0 = {P0:.3f} uC/cm2, at final u = {P1:.3f} uC/cm2")
print(f"bulk change, Wannier centres = {delta_P:.3f} uC/cm2 "
      f"= {delta_P / 100:.5f} C/m2")
print(f"bulk change, integrated current = {delta_current:.3f} uC/cm2")
print(f"bulk change, finite chains = {chain[1] - chain[0]:.3f} uC/cm2")
print(f"ion part of change = {E_OVER_A * SHIFT / PERIOD:.3f} uC/cm2")
print(f"electron part of change = "
      f"{delta_P - E_OVER_A * SHIFT / PERIOD:.3f} uC/cm2")
print(f"mean effective charge of ion B = "
      f"{delta_P * PERIOD / (E_OVER_A * SHIFT):.3f} e")
print(f"full cycle: bulk change = {cycle_P:.2f} uC/cm2, "
      f"from current = {cycle_current:.2f} uC/cm2")
print(f"full cycle: electron centre shift / a = "
      f"{abs(centres[-1] - centres[0]) / PERIOD:.4f} (magnitude)")
print(f"full cycle: largest cell-dipole change = {cycle_dipole:.1e} uC/cm2")
print(f"full cycle: smallest gap = {cycle_gap:.3f} eV")
print(f"molecular limit (a = {gas.a:.1f} nm): bulk change = {gas_P:.3f}, "
      f"cell dipole change = {gas_dipole:.3f} uC/cm2")
print(f"frame-dependent Hartree trial (B moved, reference density fixed) = {delta_hartree:.3f} uC/cm2")
print(f"averaging over whole-B-sublattice shifts of plus and minus {THERMAL_RMS:.3f} nm shifts P by "
      f"{thermal_P:.3f} uC/cm2")
print(f"carrier factor exp(-gap/2kT) at {TEMPERATURE:.0f} K = "
      f"{np.exp(-gap_end / (2 * kT)):.1e}")
print(f"open-circuit field, unscreened = {depolarizing:.0f} MV/cm")
print(f"interband field scale gap/(e a) = {interband:.0f} MV/cm")
print("success")
```

It prints:

```
period a = 0.40 nm, area A = 0.16 nm2
A-B distance at u=0 = 0.20 nm, final u = 0.020 nm
well depths A, B = 20, 10 eV
well width = 0.05 nm, ion width = 0.03 nm
quantum e/A = 100.14 uC/cm2
gap at u=0 = 5.829 eV, at final u = 6.002 eV
x0 (nm) | p(u=0) | p(final u) | change | crossed  (uC/cm2)
0.00 | 0.00 | 0.86 | 0.86 | 8.07
0.05 | -16.88 | -13.86 | 3.02 | 5.91
0.10 | -37.86 | -32.22 | 5.65 | 3.28
0.15 | -41.26 | -37.57 | 3.69 | 5.24
0.20 | -0.00 | -16.52 | -16.52 | 25.44
0.25 | 41.26 | 37.65 | -3.61 | 12.54
0.30 | 37.86 | 42.66 | 4.80 | 4.13
0.35 | 16.88 | 18.97 | 2.10 | 6.83
range of p over sampled x0, u=0: -42.80 to 42.80 uC/cm2
range of change over sampled x0: -17.82 to 6.17 uC/cm2
largest |average of p over x0| = 6.4e-14 uC/cm2
at x0 = 0.05 nm, final u: slope dp/dx0 = -469.25, rho = -469.25 uC/cm2/nm
Wannier centre: u=0 0.00000 nm (magnitude), final u -0.00783 nm
P at u=0 = 50.068 uC/cm2, at final u = 58.997 uC/cm2
bulk change, Wannier centres = 8.929 uC/cm2 = 0.08929 C/m2
bulk change, integrated current = 8.929 uC/cm2
bulk change, finite chains = 8.929 uC/cm2
ion part of change = 5.007 uC/cm2
electron part of change = 3.922 uC/cm2
mean effective charge of ion B = 1.783 e
full cycle: bulk change = 100.14 uC/cm2, from current = 100.14 uC/cm2
full cycle: electron centre shift / a = 0.0000 (magnitude)
full cycle: largest cell-dipole change = 8.1e-14 uC/cm2
full cycle: smallest gap = 5.829 eV
molecular limit (a = 1.2 nm): bulk change = 2.180, cell dipole change = 2.180 uC/cm2
frame-dependent Hartree trial (B moved, reference density fixed) = 8.171 uC/cm2
averaging over whole-B-sublattice shifts of plus and minus 0.010 nm shifts P by -0.045 uC/cm2
carrier factor exp(-gap/2kT) at 300 K = 3.8e-51
open-circuit field, unscreened = 101 MV/cm
interband field scale gap/(e a) = 150 MV/cm
success
```
